# How nodes affect semilocal exchange and Perdew–Zunger correction for hydrogenic orbitals: test program

```python
"""One-electron exchange condition E_x=-U for hydrogen orbitals (Ry, bohr, e^2=2).
Tests: rational Slater integrals vs Fourier quadrature; closed-form int n^(4/3) vs
grids; LSDA/PBE vs libxc; rearrangement and Lane-Emden floor; Gaussian node model;
exact exchange and PZ-SIC errors for one-spin hydrogenic shells."""
import numpy as np, mpmath as mp
from fractions import Fraction as Fr
from functools import lru_cache
from math import factorial as fa, comb, pi, gamma, sqrt, exp
from numpy.polynomial import Legendre, Polynomial
from scipy.special import spherical_jn, roots_genlaguerre, dawsn, beta
from scipy.integrate import solve_ivp, quad
from scipy.constants import physical_constants
from sympy.physics.wigner import wigner_3j
from pyscf.dft import libxc

A = 1.5*(6/pi)**(1/3); KAP = 0.804; MU = 0.2195149727645171
close = lambda a, b, t: abs(a-b) <= t*abs(b)

def panels(br, npt):
    x, w = np.polynomial.legendre.leggauss(npt)
    br = np.unique(br); a, h = br[:-1, None], np.diff(br)[:, None]/2
    return (a+h*(x+1)).ravel(), (h*w).ravel()

@lru_cache(None)
def rpoly(n, l):  # unnormalised R = poly*exp(-r/n), and its exact norm
    c = {l+j: (-1)**j*comb(n+l, n-l-1-j)*Fr(2, n)**j/fa(j) for j in range(n-l)}
    return c, sum(a*b*fa(p+q+2)/Fr(2, n)**(p+q+3) for p, a in c.items() for q, b in c.items())

def radial(n, l, r):
    c, nn = rpoly(n, l)
    P = Polynomial([float(c.get(p, 0)) for p in range(n)])/sqrt(nn)
    e = np.exp(-r/n)
    return P(r)*e, (P.deriv()(r)-P(r)/n)*e

@lru_cache(None)
def G(a, b, k):  # exact radial exchange integral in 1/bohr (= Ry, as e^2/2=1)
    (ca, na), (cb, nb) = rpoly(*a), rpoly(*b)
    al = Fr(1, a[0])+Fr(1, b[0]); f = {}
    for p, x in ca.items():
        for q, y in cb.items(): f[p+q+2] = f.get(p+q+2, 0)+x*y
    t = Fr(0)
    for p, x in f.items():
        for q, y in f.items():
            s, m = p-k-1, q+k
            t += x*y*fa(m)/al**(m+1)*(fa(s)/al**(s+1) - sum(
                al**j/fa(j)*fa(s+j)/(2*al)**(s+j+1) for j in range(m+1)))
    return 2*t/(na*nb)

def theta(l, m, th):  # polar factor and its theta derivative
    D = Legendre.basis(l).deriv(m); c = sqrt((2*l+1)/(4*pi)*fa(l-m)/fa(l+m))
    s, u = np.sin(th), np.cos(th)
    return c*s**m*D(u), c*(m*s**(m-1.0)*u*D(u)-s**(m+1)*D.deriv()(u))

mu_a, w_a = np.polynomial.legendre.leggauss(20); ph_a = np.arange(32)*2*pi/32
@lru_cache(None)
def S(l, m, kind):
    T = theta(l, abs(m), np.arccos(mu_a))[0][:, None]
    if kind == 'c' or m == 0: return T*np.exp(1j*m*ph_a)
    return T*sqrt(2)*(np.cos(m*ph_a) if m > 0 else np.sin(-m*ph_a))

def Kx(a, b, kind):  # exchange integral, angular part by quadrature
    pr = np.conj(S(a[1], a[2], kind))*S(b[1], b[2], kind)*w_a[:, None]*2*pi/32
    return sum(4*pi/(2*k+1)*float(G(a[:2], b[:2], k))*sum(
        abs((pr*S(k, q, 'c')).sum())**2 for q in range(-k, k+1))
        for k in range(abs(a[1]-b[1]), a[1]+b[1]+1, 2))

def energies(n, g2, w):  # LSDA, PBE exchange of a fully polarised density
    n = np.maximum(n, 1e-100); s2 = g2/(4*(6*pi**2)**(2/3)*n**(8/3))
    e = -A*w*n**(4/3)
    return e.sum(), (e*(1+KAP-KAP/(1+MU*s2/KAP))).sum()

BR = np.array([0, .05, .15, .4, .8, 1.3, 2, 3, 4.5, 7, 11, 16])
def grid(n, l, m, kind):
    nodes = roots_genlaguerre(n-l-1, 2*l+1)[0]*n/2 if n-l > 1 else []
    r, wr = panels(np.r_[BR*n*n, nodes], 16)
    rt = [np.arccos(x) for x in np.real(Legendre.basis(l).deriv(m).roots()) if 1e-9 < x < 1]
    th, wt = panels(np.r_[0, pi/4, pi/2, rt], 24)
    if kind == 'r' and m > 0:
        ph, wp = panels([0, pi/(2*m)], 24); wp = wp*4*m
        C, dC = 2*np.cos(m*ph)**2, -2*m*np.sin(2*m*ph)
    else:
        wp, C, dC = np.array([2*pi]), np.ones(1), np.zeros(1)
    R, dR = radial(n, l, r); T, dT = theta(l, m, th)
    o = lambda a, b, c: np.einsum('i,j,k->ijk', a, b, c).ravel()
    rho = np.array([o(R*R, T*T, C), o(2*R*dR, T*T, C), o(R*R/r, 2*T*dT, C),
                    o(R*R/r, T*T/np.sin(th), dC)])
    return rho, o(wr*r*r, 2*wt*np.sin(th), wp)

@lru_cache(None)
def sl(n, l, m, kind):
    rho, w = grid(n, l, m, kind)
    assert close((rho[0]*w).sum(), 1, 1e-9)
    return energies(rho[0], (rho[1:]**2).sum(0), w)

print(f"1 Ry = {physical_constants['Rydberg constant times hc in eV'][0]:.6f} eV; Z = 1")
print(f"A = {A:.6f} Ry bohr; PBE kappa = {KAP}, mu = {MU:.6f}")
# Slater integrals against momentum space
shells = [(n, l) for n in (1, 2, 3) for l in range(n)]
r, wr = panels(np.linspace(0, 70, 141), 20)
q, wq = panels([0, .1, .2, .35, .5, .75, 1, 1.5, 2, 3, 4.5, 7, 11, 16, 24], 16)
jk = [spherical_jn(k, np.outer(q, r)) for k in range(5)]
for i, a in enumerate(shells):
    for b in shells[i:]:
        f = wr*r*r*radial(*a, r)[0]*radial(*b, r)[0]
        for k in range(abs(a[1]-b[1]), a[1]+b[1]+1, 2):
            assert close(2*(2*k+1)/pi*(wq*(jk[k]@f)**2).sum(), float(G(a, b, k)), 1e-6)
F = lambda a, k: G(a, a, k)
print(f"F0(1s) = {F((1,0),0)}, F0(2s) = {F((2,0),0)} 1/bohr")
print(f"2p: F0 = {F((2,1),0)}, F2 = {F((2,1),2)} 1/bohr")
print(f"3d: F0 = {F((3,2),0)}, F2 = {F((3,2),2)}, F4 = {F((3,2),4)} 1/bohr")
Uf = {(1, 0): F((1, 0), 0), (2, 0): F((2, 0), 0), (2, 1): F((2, 1), 0)+4*F((2, 1), 2)/25,
      (3, 2): F((3, 2), 0)+4*(F((3, 2), 2)+F((3, 2), 4))/49}
assert [Uf[1, 0], Uf[2, 0], Uf[2, 1]] == [Fr(5, 8), Fr(77, 512), Fr(501, 2560)]
# closed forms of int n^(4/3)
g34 = lambda x: gamma(x)*0.75**x
in2s = 2**(17/3)*beta(3, 11/3)*float(mp.hyp1f1(3, 20/3, -8/3))
out2s = exp(-8/3)*(g34(17/3)+4*g34(14/3)+4*g34(11/3))
ang3d = (beta(.5, 11/3)+2**(11/3)*3/11*float(mp.hyp2f1(.5, 11/3, 14/3, -2)))/(2*sqrt(3))
rad3d = (16/(6561*30))**(4/3)*gamma(25/3)*(9/8)**(25/3)
I43 = {(1, 0): 27/64*pi**(-1/3), (2, 0): 4*pi*(32*pi)**(-4/3)*(in2s+out2s),
       (2, 1): (32*pi)**(-4/3)*12*pi/11*g34(17/3),
       (3, 2): rad3d*(5/(16*pi))**(4/3)*4*pi*ang3d}
print(f"2s integrals r<2, r>2: {in2s:.6f}, {out2s:.6f}; 2p radial: {g34(17/3):.6f}")
print(f"3d0: radial {rad3d:.6f} 1/bohr, int_0^1|3x^2-1|^(8/3) = {ang3d:.6f}")
for a in I43:
    assert close(sl(*a, 0, 'c')[0], -A*I43[a], 1e-7)
    assert close(Kx((*a, 0), (*a, 0), 'c'), float(Uf[a]), 1e-10)
    print(f"n,l={a}, m=0: U = {Uf[a]} Ry, int n^(4/3) = {I43[a]:.6f} 1/bohr")
# libxc (Hartree -> Ry), and rotational equivalence of real orbitals
for a in [(1, 0, 0, 'c'), (2, 1, 0, 'c')]:
    rho, w = grid(*a); two = np.array([rho, 0*rho])
    el = libxc.eval_xc('SLATER,', np.ascontiguousarray(two[:, 0]), spin=1, deriv=0)[0]
    ep = libxc.eval_xc('PBE,', two, spin=1, deriv=0)[0]
    assert close(2*(el*rho[0]*w).sum(), sl(*a)[0], 1e-6)
    assert close(2*(ep*rho[0]*w).sum(), sl(*a)[1], 1e-6)
assert close(sl(2, 1, 1, 'r')[1], sl(2, 1, 0, 'c')[1], 1e-5)
assert close(sl(3, 2, 1, 'r')[1], sl(3, 2, 2, 'r')[1], 1e-5)

orbs = {'1s': (1,0,0,'c'), '2s': (2,0,0,'c'), '2p0': (2,1,0,'c'), '2p+1': (2,1,1,'c'),
        '3s': (3,0,0,'c'), '3p0': (3,1,0,'c'), '3p+1': (3,1,1,'c'), '3d0': (3,2,0,'c'),
        '3dxy': (3,2,2,'r'), '3d+1': (3,2,1,'c'), '3d+2': (3,2,2,'c'),
        '4f0': (4,3,0,'c'), '5g0': (5,4,0,'c')}
U, rl, rp = {}, {}, {}
print("orb U/Ry E_L/Ry rho dL/Ry dL/U% (rho/rho1s-1)% E_PBE/Ry dP/Ry dP/U%")
for nm, o in orbs.items():
    U[nm] = u = Kx(o[:3], o[:3], o[3]); el, ep = sl(*o)
    rl[nm], rp[nm] = -el/u, -ep/u
    print(f"{nm:4s} {u:.5f} {el:.5f} {rl[nm]:.4f} {u+el:+.5f} {100*(1-rl[nm]):+.1f} "
          f"{100*(rl[nm]/rl['1s']-1):.1f} {ep:.5f} {u+ep:+.5f} {100*(1-rp[nm]):+.1f}")
assert rl['1s'] < rl['2s'] < rl['2p0'] < rl['3d0'] < 1 < rl['5g0']
assert rl['3d0'] < rl['4f0'] < rl['5g0'] and rl['2s'] < rl['3s'] and rl['2p+1'] < rl['2p0']
assert rp['1s'] < 1 and abs(rp['1s']-1) < rp['2s']-1 < rp['2p0']-1 < rp['3d0']-1

# Lane-Emden n=3: formula for the floor against direct quadrature of rho
ev = lambda x, y: y[0]
ev.terminal = True
x0 = 1e-4
so = solve_ivp(lambda x, y: [y[1], -y[0]**3-2*y[1]/x], [x0, 10], [1-x0**2/6, -x0/3],
               events=ev, dense_output=True, rtol=1e-11, atol=1e-13)
xi1 = so.t[-1]; om = -xi1**2*so.y[1, -1]
x, wx = panels(np.linspace(x0, xi1, 401), 4); th = so.sol(x)[0]
qq = wx*x*x*th**3; M = 4*pi*qq.sum(); qq = qq/qq.sum()
floor = A*(4*pi*om)**(2/3)/(6*pi)
direct = A*4*pi*(wx*x*x*th**4).sum()/M**(4/3)/(2*(qq*(np.cumsum(qq)-qq/2)/x).sum())
assert close(direct, floor, 1e-4) and all(v > floor for v in rl.values())
print(f"Lane-Emden: xi1 = {xi1:.5f}, omega = {om:.5f}, rho_min = {floor:.4f}, 1/rho_min = {1/floor:.4f}")

def Ustar(n, l):  # Hartree energy of the symmetric-decreasing rearrangement
    e = np.linspace(0, 6*n*n+8, 3001); u = (np.arange(200)+.5)/200
    d = np.outer(radial(n, l, (e[1:]+e[:-1])/2)[0], theta(l, 0, np.arccos(u))[0]).ravel()**2
    v = np.repeat(4*pi*np.diff(e**3)/600, 200); i = np.argsort(-d)
    d, v = d[i], v[i]; c = d*v
    return 2*(c*(np.cumsum(c)-c/2)/(3*(np.cumsum(v)-v/2)/(4*pi))**(1/3)).sum()
assert close(Ustar(1, 0), 0.625, 1e-3)
for nm in ('2s', '2p0', '3d0'):
    us = Ustar(*orbs[nm][:2]); rs = rl[nm]*U[nm]/us
    assert us > 1.01*U[nm] and rs > floor-1e-3   # 1e-3: cell-sorting error
    print(f"rearranged {nm}: U* = {us:.4f} Ry, rho* = {rs:.3f}")

# Gaussian node model, beta = 1 bohr^-2
kn = 2**(4/3)*gamma(11/6)/(sqrt(pi)*gamma(7/3))
assert close(quad(lambda t: (2*np.cos(t)**2)**(4/3), 0, pi/2)[0]*2/pi, kn, 1e-8)
J = lambda c: sqrt(2/pi)*(dawsn(c/sqrt(2))/(c/sqrt(2)) if c > 0 else 1.0)
Ug = lambda K: (J(0)*(1+exp(-K*K/2)/2)+2*exp(-K*K/8)*J(K/2)+J(K)/2)/(1+exp(-K*K/4))**2
def gauss(K):
    br = np.arange(0, 4.6, .5)
    if K: br = np.r_[br, np.arange(0, 4.5, pi/K)]
    z, wz = panels(br, 32); p, wp = panels([0, 4.5], 32); z = z[:, None]
    g = pi**-1.5*np.exp(-z*z-p*p)/(1+exp(-K*K/4)); n = 2*g*np.cos(K*z/2)**2
    g2 = (2*z*n+g*K*np.sin(K*z))**2+(2*p*n)**2
    return energies(n, g2, 2*wz[:, None]*2*pi*p*wp)
Eg = -A*(3*pi/4)**1.5/pi**2
print(f"kappa_n = {kn:.5f}; E_LSDA[g] = {Eg:.5f} Ry; U[g] = {J(0):.5f} Ry")
res = {}
for K in (0, 2, 4, 8, 160, 320):
    res[K] = gauss(K)
    if K <= 8:
        q, wq = panels(np.arange(0, K+11.), 12); u, wu = panels([-1, 0, 1], 48); q = q[:, None]
        gq = lambda s: np.exp(-(q*q+K*K-2*s*q*K*u)/4)
        nq = (np.exp(-q*q/4)+(gq(1)+gq(-1))/2)/(1+exp(-K*K/4))
        assert close((nq**2*wq[:, None]*wu).sum()/pi, Ug(K), 1e-8)
    print(f"K = {K} 1/bohr: U = {Ug(K):.5f}, E_L = {res[K][0]:.5f}, E_PBE = {res[K][1]:.5f} Ry,"
          f" rho = {-res[K][0]/Ug(K):.4f}")
rich = 2*res[320][1]-res[160][1]
assert close(res[0][0], Eg, 1e-8) and close(res[320][0], kn*Eg, 1e-6) and close(Ug(320), J(0), 1e-4)
assert close(rich, (1+KAP)*kn*Eg, 5e-3)          # O(1/K^2) remainder
print(f"K->inf: E_L = {kn*Eg:.5f}, E_PBE = {(1+KAP)*kn*Eg:.5f} (extrapolated {rich:.4f}) Ry")
print(f"K->inf: rho = {-kn*Eg/J(0):.4f}; LSDA pair SIC gap 2(kappa_n-1)E_L[g] = {2*(kn-1)*Eg:.5f} Ry")

# one-spin hydrogenic shells: exact exchange, semilocal, PZ
r, wr = panels(np.r_[BR, 9*BR[:-1]], 24)
for nmax in (2, 3):
    sh = [s for s in shells if s[0] <= nmax]
    ex = -sum((2*a[1]+1)*(2*b[1]+1)*float(wigner_3j(a[1], k, b[1], 0, 0, 0))**2*float(G(a, b, k))
              for a in sh for b in sh for k in range(abs(a[1]-b[1]), a[1]+b[1]+1, 2))
    n = sum((2*s[1]+1)*radial(*s, r)[0]**2 for s in sh)/(4*pi)
    dn = sum((2*s[1]+1)*2*radial(*s, r)[0]*radial(*s, r)[1] for s in sh)/(4*pi)
    tot = energies(n, dn*dn, 4*pi*r*r*wr)
    ol = [(*s, m) for s in sh for m in range(-s[1], s[1]+1)]
    assert close((4*pi*r*r*wr*n).sum(), len(ol), 1e-9)
    print(f"N = {len(ol)}: Ex = {ex:.5f}, E_L = {tot[0]:.5f}, E_PBE = {tot[1]:.5f} Ry")
    sd = {}
    for kind in 'rc':
        assert close(-sum(Kx(a, b, kind) for a in ol for b in ol), ex, 1e-10)
        su = sum(Kx(a, a, kind) for a in ol)
        print(f"  {'real' if kind == 'r' else 'complex'} orbitals: sum U_i = {su:.5f} Ry")
        for j, fn in enumerate(('LSDA', 'PBE')):
            sd[kind, j] = su+sum(sl(a[0], a[1], abs(a[2]), kind if a[2] else 'c')[j] for a in ol)
            D = tot[j]-ex; pz = D-sd[kind, j]
            print(f"   {fn}: Delta {D:+.5f}, sum delta {sd[kind, j]:+.5f}, PZ err {pz:+.5f} Ry"
                  f" ({100*D/-ex:+.1f}% -> {100*pz/-ex:+.1f}%)")
    assert abs(tot[0]-ex-sd['r', 0]) < abs(tot[0]-ex)               # PZ helps LSDA
    assert sd['r', 1] < 0 and abs(tot[1]-ex-sd['r', 1]) > abs(tot[1]-ex)  # PZ hurts PBE
    assert sd['c', 0] > sd['r', 0] and sd['c', 1] > sd['r', 1]
print("ALL CHECKS PASSED")
```

Output:

```
1 Ry = 13.605693 eV; Z = 1
A = 1.861051 Ry bohr; PBE kappa = 0.804, mu = 0.219515
F0(1s) = 5/8, F0(2s) = 77/512 1/bohr
2p: F0 = 93/512, F2 = 45/512 1/bohr
3d: F0 = 793/9216, F2 = 2093/46080, F4 = 91/3072 1/bohr
2s integrals r<2, r>2: 0.352706, 2.390736; 2p radial: 13.448528
3d0: radial 0.093404 1/bohr, int_0^1|3x^2-1|^(8/3) = 0.904879
n,l=(1, 0), m=0: U = 5/8 Ry, int n^(4/3) = 0.288050 1/bohr
n,l=(2, 0), m=0: U = 77/512 Ry, int n^(4/3) = 0.073752 1/bohr
n,l=(2, 1), m=0: U = 501/2560 Ry, int n^(4/3) = 0.098601 1/bohr
n,l=(3, 2), m=0: U = 29731/322560 Ry, int n^(4/3) = 0.048952 1/bohr
orb U/Ry E_L/Ry rho dL/Ry dL/U% (rho/rho1s-1)% E_PBE/Ry dP/Ry dP/U%
1s   0.62500 -0.53607 0.8577 +0.08893 +14.2 0.0 -0.61188 +0.01312 +2.1
2s   0.15039 -0.13726 0.9127 +0.01313 +8.7 6.4 -0.16271 -0.01232 -8.2
2p0  0.19570 -0.18350 0.9376 +0.01220 +6.2 9.3 -0.21486 -0.01916 -9.8
2p+1 0.18516 -0.16338 0.8824 +0.02178 +11.8 2.9 -0.18861 -0.00345 -1.9
3s   0.06641 -0.06236 0.9391 +0.00405 +6.1 9.5 -0.07621 -0.00980 -14.8
3p0  0.07763 -0.07838 1.0098 -0.00076 -1.0 17.7 -0.09539 -0.01776 -22.9
3p+1 0.07331 -0.06979 0.9520 +0.00352 +4.8 11.0 -0.08445 -0.01114 -15.2
3d0  0.09217 -0.09110 0.9884 +0.00107 +1.2 15.2 -0.11053 -0.01836 -19.9
3dxy 0.09217 -0.09297 1.0087 -0.00080 -0.9 17.6 -0.11289 -0.02071 -22.5
3d+1 0.08805 -0.08277 0.9401 +0.00527 +6.0 9.6 -0.09943 -0.01139 -12.9
3d+2 0.08982 -0.08277 0.9215 +0.00705 +7.8 7.4 -0.09645 -0.00663 -7.4
4f0  0.05360 -0.05482 1.0226 -0.00121 -2.3 19.2 -0.06855 -0.01494 -27.9
5g0  0.03511 -0.03682 1.0489 -0.00172 -4.9 22.3 -0.04723 -0.01213 -34.5
Lane-Emden: xi1 = 6.89685, omega = 2.01824, rho_min = 0.8523, 1/rho_min = 1.1733
rearranged 2s: U* = 0.1549 Ry, rho* = 0.886
rearranged 2p0: U* = 0.2152 Ry, rho* = 0.853
rearranged 3d0: U* = 0.1067 Ry, rho* = 0.854
kappa_n = 1.12318; E_LSDA[g] = -0.68199 Ry; U[g] = 0.79788 Ry
K = 0 1/bohr: U = 0.79788, E_L = -0.68199, E_PBE = -0.76386 Ry, rho = 0.8547
K = 2 1/bohr: U = 0.89842, E_L = -0.77965, E_PBE = -0.87540 Ry, rho = 0.8678
K = 4 1/bohr: U = 0.86222, E_L = -0.79022, E_PBE = -0.92190 Ry, rho = 0.9165
K = 8 1/bohr: U = 0.80426, E_L = -0.76600, E_PBE = -0.96688 Ry, rho = 0.9524
K = 160 1/bohr: U = 0.79790, E_L = -0.76599, E_PBE = -1.32386 Ry, rho = 0.9600
K = 320 1/bohr: U = 0.79789, E_L = -0.76599, E_PBE = -1.35150 Ry, rho = 0.9600
K->inf: E_L = -0.76599, E_PBE = -1.38185 (extrapolated -1.3791) Ry
K->inf: rho = 0.9600; LSDA pair SIC gap 2(kappa_n-1)E_L[g] = -0.16801 Ry
N = 5: Ex = -1.74788, E_L = -1.60835, E_PBE = -1.72863 Ry
  real orbitals: sum U_i = 1.36250 Ry
   LSDA: Delta +0.13953, sum delta +0.13867, PZ err +0.00086 Ry (+8.0% -> +0.0%)
   PBE: Delta +0.01925, sum delta -0.05669, PZ err +0.07594 Ry (+1.1% -> +4.3%)
  complex orbitals: sum U_i = 1.34141 Ry
   LSDA: Delta +0.13953, sum delta +0.15782, PZ err -0.01829 Ry (+8.0% -> -1.0%)
   PBE: Delta +0.01925, sum delta -0.02526, PZ err +0.04451 Ry (+1.1% -> +2.5%)
N = 14: Ex = -3.39649, E_L = -3.22308, E_PBE = -3.37001 Ry
  real orbitals: sum U_i = 2.12264 Ry
   LSDA: Delta +0.17341, sum delta +0.13832, PZ err +0.03509 Ry (+5.1% -> +1.0%)
   PBE: Delta +0.02648, sum delta -0.22099, PZ err +0.24747 Ry (+0.8% -> +7.3%)
  complex orbitals: sum U_i = 2.07996 Ry
   LSDA: Delta +0.17341, sum delta +0.19386, PZ err -0.02045 Ry (+5.1% -> -0.6%)
   PBE: Delta +0.02648, sum delta -0.12951, PZ err +0.15599 Ry (+0.8% -> +4.6%)
ALL CHECKS PASSED
```
